# Moss's rule from hydrogenic scaling, and why the argument is heuristic: test program

```python
"""Moss's rule: n^4 * Eg = C, and the limits of its hydrogenic motivation.

Result under test: if a gap Eg is a fixed hydrogenic transition in a medium of
optical permittivity eps = n^2, then Eg = R*mu*g/eps^2 and n^4*Eg = R*mu*g = C.
n: refractive index; R: Rydberg energy (eV); mu: mass / free-electron mass;
g = 3/4 for the 1s-2p transition. Lengths are in nm and energies in eV.
Material inputs are rough typical values; model parameters are round choices.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
LEVEL_FACTOR = 1 - 1 / 4

moss_constant = 95.0
gap = 5.8
rough_index = 2.1
static_permittivity = 20.0
bond_length = 0.21
screening_length = 0.10


def radial_excitation(mass, inverse_screening, step, box):
    """1s-2p energy and mean 1s radius from the radial Schrodinger equation."""
    r = step * np.arange(1, int(round(box / step)))
    hop = KINETIC / (mass * step**2)
    off_diagonal = -hop * np.ones(len(r) - 1)
    diagonal = 2 * hop - COULOMB * inverse_screening(r) / r
    e_1s, u = eigh_tridiagonal(diagonal, off_diagonal,
                               select="i", select_range=(0, 0))
    centrifugal = 2 * KINETIC / (mass * r**2)
    e_2p = eigh_tridiagonal(diagonal + centrifugal, off_diagonal,
                            eigvals_only=True, select="i", select_range=(0, 0))
    weight = u[:, 0]**2
    return e_2p[0] - e_1s[0], np.sum(r * weight) / np.sum(weight)


def uniform(eps):
    return lambda r: np.ones_like(r) / eps


def gradual(eps):
    return lambda r: 1 / eps + (1 - 1 / eps) * np.exp(-r / screening_length)


def permittivity_exponent(mass, eps, step, box):
    """d ln(excitation energy) / d ln(eps) with gradual screening."""
    high = radial_excitation(mass, gradual(eps * 1.02), step, box)[0]
    low = radial_excitation(mass, gradual(eps / 1.02), step, box)[0]
    return np.log(high / low) / (2 * np.log(1.02))


# Refractive index from the two Maxwell curl equations for a plane wave.
z, t = sp.symbols("z t", real=True)
k, w, c, eps_sym, b0 = sp.symbols("k w c epsilon b0", positive=True)
e_field = sp.cos(k * z - w * t)
b_field = b0 * sp.cos(k * z - w * t)
wave = sp.sin(k * z - w * t)
faraday = sp.simplify((sp.diff(e_field, z) + sp.diff(b_field, t)) / wave)
ampere = sp.simplify((-sp.diff(b_field, z)
                      - eps_sym / c**2 * sp.diff(e_field, t)) / wave)
b_solution = sp.solve(faraday, b0)[0]
k_solution = sp.solve(ampere.subs(b0, b_solution), k)[0]
assert sp.simplify(c * k_solution / w - sp.sqrt(eps_sym)) == 0

# Hydrogenic scaling: numerical spectra against the inverse-square law.
moss_index = (moss_constant / gap)**0.25
optical_eps = moss_index**2
implied_mass = moss_constant / (RYDBERG * LEVEL_FACTOR)
implied_bohr = BOHR * optical_eps / implied_mass
eps_values = np.array([3.0, optical_eps, 7.0, 12.0])
solved = [radial_excitation(implied_mass, uniform(x), 3e-4, 3.5)
          for x in eps_values]
energies = np.array([item[0] for item in solved])
scaling_exponent = np.polyfit(np.log(eps_values), np.log(energies), 1)[0]
assert abs(scaling_exponent + 2) < 1e-3
assert np.allclose(energies * eps_values**2, moss_constant, rtol=5e-4)
assert abs(energies[1] - gap) < 5e-3
assert abs(solved[1][1] / (1.5 * implied_bohr) - 1) < 1e-3
assert implied_bohr < bond_length / 3

# Screening that needs distance to build up: tight orbit against wide orbit.
tight_energy = radial_excitation(implied_mass, gradual(optical_eps),
                                 1e-4, 0.8)[0]
tight_coarse = radial_excitation(implied_mass, gradual(optical_eps),
                                 2e-4, 0.8)[0]
tight_exponent = permittivity_exponent(implied_mass, optical_eps, 1e-4, 0.8)
wide_mass, wide_eps = 0.1, 12.0
wide_bohr = BOHR * wide_eps / wide_mass
wide_exponent = permittivity_exponent(wide_mass, wide_eps, 0.01, 250.0)
assert abs(tight_energy - tight_coarse) < 0.1
assert abs(tight_exponent) < 0.1 and tight_energy > 10 * gap
assert abs(wide_exponent + 2) < 0.1

# A light-mass exciton in the oxide, with and without gradual screening.
exciton_mass = 0.3
exciton_uniform = RYDBERG * exciton_mass * LEVEL_FACTOR / optical_eps**2
exciton_gradual = radial_excitation(exciton_mass, gradual(optical_eps),
                                    0.005, 40.0)[0]
assert max(exciton_uniform, exciton_gradual) < 0.2 * gap


# Two-band model: mass from the numerical curvature of the upper band.
def two_band_mass(band_gap, kane_energy=20.0):
    coupling = np.sqrt(KINETIC * kane_energy)
    dk = 0.02

    def upper(wavevector):
        matrix = np.array([[band_gap / 2, coupling * wavevector],
                           [coupling * wavevector, -band_gap / 2]])
        return np.linalg.eigvalsh(matrix)[1]
    curvature = (upper(dk) - 2 * upper(0.0) + upper(-dk)) / dk**2
    return 2 * KINETIC / curvature


mass_narrow, mass_broad = two_band_mass(2.0), two_band_mass(4.0)
assert abs(mass_broad / mass_narrow - 2) < 0.01
assert abs(mass_narrow - 2.0 / 20.0) < 1e-3

# Response of a driven oscillator, started at rest, from its motion in time.
natural, drive = 5.0, 1.3
times = np.linspace(0, 30, 900)
motion = solve_ivp(lambda s, y: [y[1], -natural**2 * y[0] + np.cos(drive * s)],
                   (0, 30), [0.0, 0.0], t_eval=times, rtol=1e-9, atol=1e-11)
modes = np.column_stack([np.cos(drive * times), np.sin(drive * times),
                         np.cos(natural * times), np.sin(natural * times)])
amplitude = np.linalg.lstsq(modes, motion.y[0], rcond=None)[0][0]
assert abs(amplitude * (natural**2 - drive**2) - 1) < 1e-5

# Oscillator permittivity with mean excitation energy offset from the gap.
plasma_energy, offset = 16.0, 4.0


def oscillator_eps(band_gap, photon=0.0):
    return 1 + plasma_energy**2 / ((band_gap + offset)**2 - photon**2)


def oscillator_product(band_gap):
    return oscillator_eps(band_gap)**2 * band_gap


def product_log_slope(band_gap):
    eps = oscillator_eps(band_gap)
    return 1 - 4 * (eps - 1) / eps * band_gap / (band_gap + offset)


best = minimize_scalar(lambda x: -oscillator_product(x), bounds=(0.2, 6.0),
                       method="bounded", options={"xatol": 1e-8})
flat_gap = best.x
assert abs(product_log_slope(flat_gap)) < 1e-5
numeric_slope = (np.log(oscillator_product(gap * 1.001)
                        / oscillator_product(gap / 1.001))
                 / (2 * np.log(1.001)))
assert abs(numeric_slope - product_log_slope(gap)) < 1e-5

# Rough material data, with rounding half-widths of 0.05 in gap and index.
materials = {"Si": (1.1, 3.4), "TiO2 rutile": (3.0, 2.5),
             "HfO2": (gap, rough_index), "Al2O3 sapphire": (8.8, 1.8),
             "SiO2": (9.0, 1.5)}
gaps, indices = np.array(list(materials.values())).T
products = indices**4 * gaps
fit_exponent = -np.polyfit(np.log(gaps), np.log(indices), 1)[0]
corner_exponents = []
for signs in product((-0.05, 0.05), repeat=2 * len(gaps)):
    x = np.log(gaps + np.array(signs[:len(gaps)]))
    y = np.log(indices + np.array(signs[len(gaps):]))
    corner_exponents.append(-np.sum((x - x.mean()) * y)
                            / np.sum((x - x.mean())**2))
assert min(corner_exponents) > 0.25
assert products.max() / products.min() > 2

# Sizes of neglected effects for the oxide.
misused_gap = moss_constant / static_permittivity**2
photon_energy = const.h * const.c / (633e-9 * const.e)
dispersion_shift = (np.sqrt(oscillator_eps(gap, photon_energy))
                    / np.sqrt(oscillator_eps(gap)) - 1)
gap_drop = 0.1
thermal_shift = (moss_constant / (gap - gap_drop))**0.25 / moss_index - 1
assert abs(thermal_shift / (gap_drop / (4 * gap)) - 1) < 0.05
index_anisotropy = 0.1
anisotropy_shift = (1 + index_anisotropy / rough_index)**4 - 1

print("INPUTS (rough or round)")
print(f"Moss constant C = {moss_constant:.0f} eV")
print(f"HfO2 gap = {gap:.1f} eV, rough index = {rough_index:.1f}")
print(f"HfO2 static permittivity = {static_permittivity:.0f}")
print(f"Hf-O bond length = {bond_length:.2f} nm")
print(f"Rydberg energy = {RYDBERG:.3f} eV, Bohr radius = {BOHR:.4f} nm")
print("MOSS'S RULE FOR HfO2")
print(f"index n = {moss_index:.3f}, optical permittivity = {optical_eps:.3f}")
print(f"index error against rough value = "
      f"{100 * (moss_index / rough_index - 1):.1f} %")
print(f"gap from rough index = {moss_constant / rough_index**4:.2f} eV")
print("HYDROGENIC SPECTRUM, UNIFORM SCREENING")
for eps, energy in zip(eps_values, energies):
    print(f"eps = {eps:.3f}: 1s-2p = {energy:.4f} eV, "
          f"eps^2*energy = {energy * eps**2:.2f} eV")
print(f"fitted exponent of eps = {scaling_exponent:.4f}")
print(f"implied mass ratio = {implied_mass:.2f}")
print(f"implied orbit radius = {implied_bohr:.4f} nm")
print(f"mean 1s radius from grid = {solved[1][1]:.4f} nm")
print("GRADUAL SCREENING")
print(f"screening length = {screening_length:.2f} nm")
print(f"tight orbit: 1s-2p = {tight_energy:.2f} eV")
print(f"grid shift on halving step = {tight_energy - tight_coarse:.3f} eV")
print(f"tight orbit: exponent of eps = {tight_exponent:.4f}")
print(f"wide orbit: mass ratio {wide_mass:.1f}, eps {wide_eps:.0f}, "
      f"radius {wide_bohr:.2f} nm")
print(f"wide orbit: exponent of eps = {wide_exponent:.3f}")
print(f"HfO2 exciton, mass ratio {exciton_mass:.1f}: 1s-2p = "
      f"{exciton_uniform:.3f} eV uniform, {exciton_gradual:.3f} eV gradual")
print("TWO-BAND MASS (Kane energy 20 eV)")
print(f"gap 2 eV: {mass_narrow:.4f}; gap 4 eV: {mass_broad:.4f} (mass ratio)")
print("OSCILLATOR MODEL")
print(f"plasma energy = {plasma_energy:.0f} eV, offset = {offset:.0f} eV")
for value in (1.0, 3.0, gap, 9.0):
    print(f"gap {value:.1f} eV: n = {np.sqrt(oscillator_eps(value)):.2f}, "
          f"n^4*Eg = {oscillator_product(value):.1f} eV")
print(f"local maximum of n^4*Eg: {oscillator_product(flat_gap):.1f} eV "
      f"at gap {flat_gap:.2f} eV")
print(f"log-slope of n^4*Eg at HfO2 gap = {product_log_slope(gap):.3f}")
print("ROUGH MATERIAL VALUES")
for name, e_value, n_value, p_value in zip(materials, gaps, indices, products):
    print(f"{name}: gap {e_value:.1f} eV, n {n_value:.1f}, "
          f"n^4*Eg = {p_value:.0f} eV, Moss n = "
          f"{(moss_constant / e_value)**0.25:.2f}")
print(f"largest/smallest n^4*Eg = {products.max() / products.min():.1f}")
print(f"fitted p in n ~ Eg^(-p) = {fit_exponent:.2f}, rounding range "
      f"{min(corner_exponents):.2f} to {max(corner_exponents):.2f}")
print("NEGLECTED EFFECTS FOR HfO2")
print(f"gap if static permittivity is misused = {misused_gap:.3f} eV")
print(f"index rise at 633 nm ({photon_energy:.2f} eV) = "
      f"{100 * dispersion_shift:.1f} %")
print(f"index rise for gap drop of {gap_drop:.1f} eV = "
      f"{100 * thermal_shift:.2f} %")
print(f"n^4*Eg rise for index rise of {index_anisotropy:.1f} = "
      f"{100 * anisotropy_shift:.0f} %")
print("no test failed")
```

Running it gives:

```
INPUTS (rough or round)
Moss constant C = 95 eV
HfO2 gap = 5.8 eV, rough index = 2.1
HfO2 static permittivity = 20
Hf-O bond length = 0.21 nm
Rydberg energy = 13.606 eV, Bohr radius = 0.0529 nm
MOSS'S RULE FOR HfO2
index n = 2.012, optical permittivity = 4.047
index error against rough value = -4.2 %
gap from rough index = 4.88 eV
HYDROGENIC SPECTRUM, UNIFORM SCREENING
eps = 3.000: 1s-2p = 10.5544 eV, eps^2*energy = 94.99 eV
eps = 4.047: 1s-2p = 5.7997 eV, eps^2*energy = 94.99 eV
eps = 7.000: 1s-2p = 1.9387 eV, eps^2*energy = 95.00 eV
eps = 12.000: 1s-2p = 0.6597 eV, eps^2*energy = 95.00 eV
fitted exponent of eps = -1.9999
implied mass ratio = 9.31
implied orbit radius = 0.0230 nm
mean 1s radius from grid = 0.0345 nm
GRADUAL SCREENING
screening length = 0.10 nm
tight orbit: 1s-2p = 94.04 eV
grid shift on halving step = 0.030 eV
tight orbit: exponent of eps = -0.0034
wide orbit: mass ratio 0.1, eps 12, radius 6.35 nm
wide orbit: exponent of eps = -2.029
HfO2 exciton, mass ratio 0.3: 1s-2p = 0.187 eV uniform, 0.369 eV gradual
TWO-BAND MASS (Kane energy 20 eV)
gap 2 eV: 0.1000; gap 4 eV: 0.2000 (mass ratio)
OSCILLATOR MODEL
plasma energy = 16 eV, offset = 4 eV
gap 1.0 eV: n = 3.35, n^4*Eg = 126.3 eV
gap 3.0 eV: n = 2.49, n^4*Eg = 116.2 eV
gap 5.8 eV: n = 1.91, n^4*Eg = 77.9 eV
gap 9.0 eV: n = 1.59, n^4*Eg = 56.9 eV
local maximum of n^4*Eg: 134.4 eV at gap 1.56 eV
log-slope of n^4*Eg at HfO2 gap = -0.722
ROUGH MATERIAL VALUES
Si: gap 1.1 eV, n 3.4, n^4*Eg = 147 eV, Moss n = 3.05
TiO2 rutile: gap 3.0 eV, n 2.5, n^4*Eg = 117 eV, Moss n = 2.37
HfO2: gap 5.8 eV, n 2.1, n^4*Eg = 113 eV, Moss n = 2.01
Al2O3 sapphire: gap 8.8 eV, n 1.8, n^4*Eg = 92 eV, Moss n = 1.81
SiO2: gap 9.0 eV, n 1.5, n^4*Eg = 46 eV, Moss n = 1.80
largest/smallest n^4*Eg = 3.2
fitted p in n ~ Eg^(-p) = 0.34, rounding range 0.31 to 0.38
NEGLECTED EFFECTS FOR HfO2
gap if static permittivity is misused = 0.237 eV
index rise at 633 nm (1.96 eV) = 1.5 %
index rise for gap drop of 0.1 eV = 0.44 %
n^4*Eg rise for index rise of 0.1 = 20 %
no test failed
```
